# Hyperfine Paschen-Back Energies and Their Leading 1/B Corrections: a program that tests the result

```python
"""Hyperfine Paschen-Back energies of a level with fixed J and nuclear spin I.

H = zJ*Jz + zI*Iz + A I.J + kappa*[3(I.J)^2 + 1.5 I.J - I(I+1)J(J+1)]
zJ = gJ*muB*B, zI = gI*muB*B, kappa = BQ/[2I(2I-1)J(2J-1)], delta = zJ - zI.
Claim: E = zJ*mJ + zI*mI + A*mI*mJ + diagonal quadrupole + E2 + O(1/B^2),
for BQ = 0: E2 = A^2/(2 delta) * {mJ[I(I+1)-mI^2] - mI[J(J+1)-mJ^2]}.
For BQ != 0, E2 also has A*BQ and BQ^2 parts. The formulas are tested
against matrices built from spin operators and their exact eigenvalues.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, c


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return m, np.diag(m), raising


def kappa_of(I, J, BQ):
    if I < 1 or J < 1:
        return 0.0
    return BQ / (2 * I * (2 * I - 1) * J * (2 * J - 1))


def product_basis(I, J):
    mJ, _, _ = spin_matrices(J)
    mI, _, _ = spin_matrices(I)
    return np.repeat(mJ, len(mI)), np.tile(mI, len(mJ))


def hyperfine_matrix(I, J, A, BQ):
    _, Jz, Jp = spin_matrices(J)
    _, Iz, Ip = spin_matrices(I)
    dot = np.kron(Jz, Iz) + 0.5 * (np.kron(Jp, Ip.T) + np.kron(Jp.T, Ip))
    unit = np.eye(len(dot))
    quad = 3 * dot @ dot + 1.5 * dot - I * (I + 1) * J * (J + 1) * unit
    return A * dot + kappa_of(I, J, BQ) * quad


def exact_levels(I, J, A, BQ, zJ, zI):
    """Exact energies and weights, labelled by the high-field product state."""
    mJ, mI = product_basis(I, J)
    H = hyperfine_matrix(I, J, A, BQ) + np.diag(zJ * mJ + zI * mI)
    energy, weight = np.zeros(len(mJ)), np.zeros(len(mJ))
    twice_M = np.rint(2 * (mJ + mI)).astype(int)
    for value in np.unique(twice_M):
        idx = np.where(twice_M == value)[0]
        idx = idx[np.argsort((zJ - zI) * mJ[idx])]
        e, v = np.linalg.eigh(H[np.ix_(idx, idx)])
        energy[idx] = e
        weight[idx] = np.diag(v) ** 2
    return energy, weight


def quadrupole_diagonal(I, J, BQ, mJ, mI):
    return (kappa_of(I, J, BQ) / 2 * (3 * mI**2 - I * (I + 1))
            * (3 * mJ**2 - J * (J + 1)))


def ladder(j, m, s):
    return j * (j + 1) - m * (m + s)


def double_ladder(j, m, s):
    return ladder(j, m, s) * ladder(j, m + s, s)


def effective_A(I, J, A, BQ, mJ, mI, s):
    return A + 1.5 * kappa_of(I, J, BQ) * (2 * mJ + s) * (2 * mI - s)


def second_order_parts(I, J, A, BQ, delta, mJ, mI):
    """Contributions: mJ lowered by 1, raised by 1, and changed by 2."""
    down = (ladder(J, mJ, -1) * ladder(I, mI, 1)
            * effective_A(I, J, A, BQ, mJ, mI, -1)**2 / (4 * delta))
    up = -(ladder(J, mJ, 1) * ladder(I, mI, -1)
           * effective_A(I, J, A, BQ, mJ, mI, 1)**2 / (4 * delta))
    double = (9 * kappa_of(I, J, BQ)**2 / (32 * delta)
              * (double_ladder(J, mJ, -1) * double_ladder(I, mI, 1)
                 - double_ladder(J, mJ, 1) * double_ladder(I, mI, -1)))
    return down, up, double


def dipole_second_order(I, J, A, delta, mJ, mI):
    return A**2 / (2 * delta) * (mJ * (I * (I + 1) - mI**2)
                                 - mI * (J * (J + 1) - mJ**2))


# Matrix elements and the 1/B coefficient for several spins.
worst_coefficient = 0.0
for I, J in [(1, 1), (1.5, 1.5), (2.5, 2), (3.5, 0.5), (0.5, 1.5), (4.5, 1)]:
    mJ, mI = product_basis(I, J)
    for A, BQ in [(1.0, 0.0), (1.0, 0.7), (-0.6, 1.3)]:
        V = hyperfine_matrix(I, J, A, BQ)
        first = A * mI * mJ + quadrupole_diagonal(I, J, BQ, mJ, mI)
        assert np.allclose(np.diag(V), first, atol=1e-11)
        for k in range(len(mJ)):
            for n in range(len(mJ)):
                step = mJ[n] - mJ[k]
                if step not in (1, 2) or mI[k] - mI[n] != step:
                    continue
                if step == 1:
                    predicted = (0.5 * effective_A(I, J, A, BQ, mJ[k], mI[k], 1)
                                 * np.sqrt(ladder(J, mJ[k], 1)
                                           * ladder(I, mI[k], -1)))
                else:
                    predicted = (0.75 * kappa_of(I, J, BQ)
                                 * np.sqrt(double_ladder(J, mJ[k], 1)
                                           * double_ladder(I, mI[k], -1)))
                assert abs(V[n, k] - predicted) < 1e-11
        # The part odd in the field isolates the 1/B term from the 1/B^2 term.
        z = 2.0e4
        rest_plus = exact_levels(I, J, A, BQ, z, 0.0)[0] - z * mJ - first
        rest_minus = exact_levels(I, J, A, BQ, -z, 0.0)[0] + z * mJ - first
        measured = z * (rest_plus - rest_minus) / 2
        formula = sum(second_order_parts(I, J, A, BQ, 1.0, mJ, mI))
        worst_coefficient = max(worst_coefficient,
                                np.max(np.abs(measured - formula)))
        if BQ == 0:
            compact = dipole_second_order(I, J, A, 1.0, mJ, mI)
            assert np.max(np.abs(measured - compact)) < 1e-4
        for M in np.unique(mJ + mI):
            assert abs(np.sum(measured[mJ + mI == M])) < 1e-4
        assert abs(measured[0]) < 1e-4 and abs(measured[-1]) < 1e-4
assert worst_coefficient < 1e-4

# J = 1/2: Breit-Rabi roots against diagonalization, then their expansion.
I_half, A_half, zJ_half, zI_half = 1.5, 1.0, 2.3, -0.02
mJ, mI = product_basis(I_half, 0.5)
numeric = exact_levels(I_half, 0.5, A_half, 0.0, zJ_half, zI_half)[0]
d_half = zJ_half - zI_half
W_half = A_half * (I_half + 0.5)
for k in range(len(mJ)):
    M = mJ[k] + mI[k]
    if abs(M) < I_half + 0.5:
        root = np.sqrt(d_half**2 + 4 * M * W_half * d_half / (2 * I_half + 1)
                       + W_half**2)
        breit_rabi = (-W_half / (2 * (2 * I_half + 1)) + zI_half * M
                      + np.sign(mJ[k]) * root / 2)
        assert abs(breit_rabi - numeric[k]) < 1e-11
Is, As, Ms = sp.symbols("I A M", real=True)
y = sp.symbols("y", positive=True)
W = As * (Is + sp.Rational(1, 2))
scaled_root = sp.sqrt(1 + 4 * Ms * W * y / (2 * Is + 1) + W**2 * y**2)
coefficient = sp.diff(scaled_root, y, 2).subs(y, 0) / 2
for sign in (1, -1):
    half = sp.Rational(sign, 2)
    compact = dipole_second_order(Is, sp.Rational(1, 2), As, 1, half, Ms - half)
    assert sp.simplify(sign * coefficient / 2 - compact) == 0

# Worked example with round model parameters; energies are E/h in MHz.
I, J, gJ, gI = 1.5, 1.5, 4 / 3, -0.001
A, BQ, B = 100.0, 20.0, 0.5
muB = physical_constants["Bohr magneton in Hz/T"][0] * 1e-6
mJ, mI = product_basis(I, J)
first = A * mI * mJ + quadrupole_diagonal(I, J, BQ, mJ, mI)


def compare(field):
    zJ, zI = gJ * muB * field, gI * muB * field
    exact, weight = exact_levels(I, J, A, BQ, zJ, zI)
    shift = exact - zJ * mJ - zI * mI
    dipole = dipole_second_order(I, J, A, zJ - zI, mJ, mI)
    full = sum(second_order_parts(I, J, A, BQ, zJ - zI, mJ, mI))
    return exact, shift, dipole, full, 1 - weight


exact, shift, dipole, full, admixture = compare(B)
error_first = np.max(np.abs(shift - first))
error_dipole = np.max(np.abs(shift - first - dipole))
error_full = np.max(np.abs(shift - first - full))
assert error_full < 0.1
assert error_full < error_dipole < error_first

B_low, B_high = 10.0, 20.0
low, high = compare(B_low), compare(B_high)
ratio_dipole = (np.max(np.abs(low[1] - first - low[2]))
                / np.max(np.abs(high[1] - first - high[2])))
ratio_full = (np.max(np.abs(low[1] - first - low[3]))
              / np.max(np.abs(high[1] - first - high[3])))
ratio_admixture = np.max(low[4]) / np.max(high[4])
assert abs(ratio_dipole - 2) < 0.05
assert abs(ratio_full - 4) < 0.05
assert abs(ratio_admixture - 4) < 0.05

delta = (gJ - gI) * muB * B
print(f"I = {I}, J = {J}, gJ = {gJ:.6f}, gI = {gI}")
print(f"A/h = {A:.1f} MHz, BQ/h = {BQ:.1f} MHz, B = {B} T")
print(f"muB/h = {muB:.4f} MHz/T")
print(f"muB*B/h = {muB * B:.4f} MHz")
print(f"delta/h = {delta:.4f} MHz")
print(f"kappa/h = {kappa_of(I, J, BQ):.5f} MHz")
print(f"A^2/(2 delta h) = {A**2 / (2 * delta):.5f} MHz")
k = int(np.where((mJ == 0.5) & (mI == -0.5))[0][0])
down, up, double = second_order_parts(I, J, A, BQ, delta, mJ[k], mI[k])
zeeman = muB * B * (gJ * mJ[k] + gI * mI[k])
total = zeeman + first[k] + full[k]
A_down = effective_A(I, J, A, BQ, mJ[k], mI[k], -1)
A_up = effective_A(I, J, A, BQ, mJ[k], mI[k], 1)
print("State mJ = 1/2, mI = -1/2, all E/h in MHz:")
print(f"  Zeeman energy          {zeeman:.4f}")
print(f"  A mI mJ                {A * mI[k] * mJ[k]:.4f}")
print(f"  diagonal quadrupole    {first[k] - A * mI[k] * mJ[k]:.4f}")
print(f"  effective A, mJ down   {A_down:.4f}")
print(f"  effective A, mJ up     {A_up:.4f}")
print(f"  E2 from mJ down by 1   {down:.4f}")
print(f"  E2 from mJ up by 1     {up:.4f}")
print(f"  E2 from mJ change of 2 {double:.6f}")
print(f"  E2 full                {full[k]:.4f}")
print(f"  E2 with A^2 term only  {dipole[k]:.4f}")
print(f"  total to second order  {total:.4f}")
print(f"  exact diagonalization  {exact[k]:.4f}")
print(f"  total in cm^-1         {total * 1e6 / (100 * c):.7f}")
print("Hyperfine shifts (Zeeman energy removed), E/h in MHz:")
print("  mJ   mI     first   E2(A^2)  E2(full)  exact shift")
for n in range(len(mJ)):
    print(f"{mJ[n]:4.1f} {mI[n]:4.1f} {first[n]:9.3f} {dipole[n]:9.4f}"
          f" {full[n]:9.4f} {shift[n]:12.4f}")
print(f"Largest error, first order only: {error_first:.4f} MHz")
print(f"Largest error, with A^2 term:    {error_dipole:.4f} MHz")
print(f"Largest error, with full E2:     {error_full:.4f} MHz")
print(f"Largest admixture of other product states: {np.max(admixture):.3e}")
print(f"Ratios of largest values, {B_low:.0f} T over {B_high:.0f} T:")
print(f"  error with A^2 term {ratio_dipole:.4f}")
print(f"  error with full E2  {ratio_full:.4f}")
print(f"  admixture           {ratio_admixture:.4f}")
print(f"Worst 1/B coefficient error, units where the first A=1: {worst_coefficient:.1e}")
print("all good")
```

It prints:

```
I = 1.5, J = 1.5, gJ = 1.333333, gI = -0.001
A/h = 100.0 MHz, BQ/h = 20.0 MHz, B = 0.5 T
muB/h = 13996.2449 MHz/T
muB*B/h = 6998.1225 MHz
delta/h = 9337.8281 MHz
kappa/h = 1.11111 MHz
A^2/(2 delta h) = 0.53546 MHz
State mJ = 1/2, mI = -1/2, all E/h in MHz:
  Zeeman energy          4668.9140
  A mI mJ                -25.0000
  diagonal quadrupole    5.0000
  effective A, mJ down   100.0000
  effective A, mJ up     93.3333
  E2 from mJ down by 1   4.2837
  E2 from mJ up by 1     -2.0990
  E2 from mJ change of 2 0.005355
  E2 full                2.1900
  E2 with A^2 term only  1.8741
  total to second order  4651.1041
  exact diagonalization  4651.0537
  total in cm^-1         0.1551441
Hyperfine shifts (Zeeman energy removed), E/h in MHz:
  mJ   mI     first   E2(A^2)  E2(full)  exact shift
 1.5  1.5   230.000    0.0000    0.0000     230.0000
 1.5  0.5    70.000    2.4096    2.7415      72.7407
 1.5 -0.5   -80.000    3.2127    3.2181     -76.7407
 1.5 -1.5  -220.000    2.4096    2.1043    -217.8463
 0.5  1.5    70.000   -2.4096   -2.7415      67.2593
 0.5  0.5    30.000    0.0000    0.0000      29.9175
 0.5 -0.5   -20.000    1.8741    2.1900     -17.8604
 0.5 -1.5   -80.000    3.2127    3.2181     -76.7407
-0.5  1.5   -80.000   -3.2127   -3.2181     -83.1768
-0.5  0.5   -20.000   -1.8741   -2.1900     -22.2361
-0.5 -0.5    30.000    0.0000    0.0000      29.9175
-0.5 -1.5    70.000    2.4096    2.7415      72.7407
-1.5  1.5  -220.000   -2.4096   -2.1043    -222.0572
-1.5  0.5   -80.000   -3.2127   -3.2181     -83.1768
-1.5 -0.5    70.000   -2.4096   -2.7415      67.2593
-1.5 -1.5   230.000    0.0000    0.0000     230.0000
Largest error, first order only: 3.2593 MHz
Largest error, with A^2 term:    0.3620 MHz
Largest error, with full E2:     0.0825 MHz
Largest admixture of other product states: 6.938e-04
Ratios of largest values, 10 T over 20 T:
  error with A^2 term 2.0000
  error with full E2  4.0000
  admixture           4.0000
Worst 1/B coefficient error, units where the first A=1: 4.4e-07
all good
```
